**Phonon resistivity exponents of a two-dimensional electron gas**

The program tests that the acoustic-phonon resistivity of a degenerate two-dimensional gas tends to $T^5$ for screened piezoelectric (PZ) and $T^7$ for screened deformation (DP) coupling. Here $q$ and $Q$ are the in-plane and full phonon wavevectors, $s$ is the sound speed, $k_F$ and $v_F$ are the Fermi wavevector and velocity, and `q_tf` is the screening wavevector. It asserts that the reduced rate agrees within 1% at 2 K with a golden-rule sum over a drifting Fermi disk. It also asserts the piezoelectric couplings, the polarization and the layer form factors against direct evaluation, and the quadratic decay of the error of a rigid drift. At 0.01 K the computed exponents are 5.001 and 7.000 with screening, and 3.000 and 5.000 without. For the rough GaN-channel parameters used, the screened exponents have fallen to 2.89 and 5.66 at 10 K. The output also sizes residual scattering, quantum corrections and polar optical phonons, which the acoustic model omits.

## Numerical verification

```python
# Result under test: a degenerate two-dimensional electron gas coupled to bulk
# acoustic phonons has, as T -> 0, a phonon resistivity proportional to
#   T^5 (screened piezoelectric, PZ) and T^7 (screened deformation, DP);
# without screening the exponents are 3 and 5.
# Symbols: q in-plane and qz normal phonon wavevector, Q = |(q,qz)|,
# theta = angle of Q from the layer normal, s = sound speed, kF, vF = Fermi
# wavevector and velocity, q_tf = screening wavevector, b = inverse length of
# the layer density b^3 z^2 exp(-b z)/2, LA/TA = longitudinal/transverse.
# All internal quantities are in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta, factorial, expit, ai_zeros

hbar, kB, e = const.hbar, const.k, const.e

# ---- rough input parameters (regime of a GaN transistor channel) ----
density = 1e17
mass = 0.2 * const.m_e
kappa_static, kappa_fast = 10.0, 5.3
eps_s = kappa_static * const.epsilon_0
rho_m = 6100.0
s_LA, s_TA = 8000.0, 4000.0
deformation = 9.0 * e
e15, e31, e33 = -0.3, -0.4, 0.7
centroid = 2.4e-9
lo_energy = 0.09 * e
residual_mobility = 2.0          # m^2/Vs

b = 3 / centroid
kF = np.sqrt(2 * np.pi * density)
vF = hbar * kF / mass
EF = (hbar * kF)**2 / (2 * mass)
dos = mass / (np.pi * hbar**2)
q_tf = mass * e**2 / (2 * np.pi * eps_s * hbar**2)


def h_LA(sn, cs):
    return cs * ((2 * e15 + e31) * sn**2 + e33 * cs**2)


def h_TA(sn, cs):
    return sn * ((e15 + e31 - e33) * cs**2 - e15 * sn**2)


def dp_sq(Q, sn, cs):
    return (deformation * Q)**2


def pz_LA_sq(Q, sn, cs):
    return (e * h_LA(sn, cs) / eps_s)**2


def pz_TA_sq(Q, sn, cs):
    return (e * h_TA(sn, cs) / eps_s)**2


def layer_overlap_sq(qz):
    return (1 + (qz / b)**2)**-3


def layer_coulomb(q):
    return b * (8 * b**2 + 9 * b * q + 3 * q**2) / (8 * (b + q)**3)


def inverse_eps_sq(q):
    return (q / (q + q_tf * layer_coulomb(q)))**2


def gauss(n, lo, hi):
    node, weight = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (node + 1) / 2, weight * (hi - lo) / 2


def phonon_rate(T, s, coupling_sq, screened=True):
    """Reduced (quasi-elastic) rate for a rigid drift, kB T << EF."""
    q_thermal = kB * T / (hbar * s)
    top = np.arcsin(min(1.0, 50 * q_thermal / (2 * kF)))
    beta, w_beta = gauss(180, 0, top)       # q = 2 kF sin(beta)
    qz, w_z = gauss(180, 0, min(50 * q_thermal, 20 * b))
    q = 2 * kF * np.sin(beta)[:, None]
    qz = qz[None, :]
    Q = np.hypot(q, qz)
    bose = 1 / (4 * np.sinh(Q / (2 * q_thermal))**2)
    f = q**2 * coupling_sq(Q, q / Q, qz / Q) * layer_overlap_sq(qz) * bose
    if screened:
        f = f * inverse_eps_sq(q)
    total = 2 * 2 * np.pi * 2 * kF * (w_beta @ f @ w_z)
    return total / ((2 * np.pi)**3 * rho_m * kF**2 * vF * kB * T)


def rate_DP(T, screened=True):
    return phonon_rate(T, s_LA, dp_sq, screened)


def rate_PZ(T, screened=True):
    return (phonon_rate(T, s_LA, pz_LA_sq, screened)
            + phonon_rate(T, s_TA, pz_TA_sq, screened))


def local_exponent(rate, T, screened=True):
    r = 1.01
    ratio = rate(T * r, screened) / rate(T / r, screened)
    return np.log(ratio) / (2 * np.log(r))


# ---- limiting laws in closed form ----
A_L, G_T = 2 * e15 + e31, e15 + e31 - e33
J_LA = np.pi * (7 * A_L**2 + 6 * A_L * e33 + 3 * e33**2) / 256
J_TA = np.pi * (3 * G_T**2 - 14 * G_T * e15 + 63 * e15**2) / 256
common = rho_m * kF**2 * vF * q_tf**2


def law_DP(T):
    number = 3 * factorial(7) * zeta(7) / (32 * np.pi)
    return number * deformation**2 * (kB * T)**7 / (common * (hbar * s_LA)**8)


def law_PZ(T):
    number = factorial(5) * zeta(5) / (4 * np.pi**2) * (e / eps_s)**2
    modes = J_LA / (hbar * s_LA)**6 + J_TA / (hbar * s_TA)**6
    return number * modes * (kB * T)**5 / common


# ---- test: piezoelectric potentials from the full tensor and Poisson ----
tensor = np.array([[0, 0, 0, 0, e15, 0], [0, 0, 0, e15, 0, 0],
                   [e31, e31, e33, 0, 0, 0]])
for th, az in [(0.3, 0.4), (1.1, 2.0), (2.2, 5.1)]:
    sn, cs = np.sin(th), np.cos(th)
    n = np.array([sn * np.cos(az), sn * np.sin(az), cs])
    t1 = np.array([cs * np.cos(az), cs * np.sin(az), -sn])
    t2 = np.array([-np.sin(az), np.cos(az), 0.0])
    for pol, expected in [(n, h_LA(sn, cs)), (t1, h_TA(sn, cs)), (t2, 0.0)]:
        Qtest = 1e8
        S = 0.5j * Qtest * (np.outer(n, pol) + np.outer(pol, n))
        voigt = np.array([S[0, 0], S[1, 1], S[2, 2],
                          2 * S[1, 2], 2 * S[0, 2], 2 * S[0, 1]])
        # zero divergence of D: eps Q^2 phi + i Q n.P = 0
        phi = -1j * (n @ (tensor @ voigt)) / (eps_s * Qtest)
        assert abs(phi * eps_s - expected) < 1e-12
for J, h in [(J_LA, h_LA), (J_TA, h_TA)]:
    num = quad(lambda t: np.sin(t)**4 * h(np.sin(t), np.cos(t))**2, 0, np.pi)[0]
    assert abs(num / J - 1) < 1e-8

# ---- test: static polarization equals the density of states, q < 2 kF ----
for a in (0.1, 0.5, 0.9):
    q = 2 * kF * a
    pv = quad(lambda k: np.sqrt(max(0.0, 1 - k * k)), -1, 1,
              weight='cauchy', wvar=-a, limit=200)[0]
    polarization = 4 / (4 * np.pi**2) * mass / (hbar**2 * q) * 2 * kF * pv
    assert abs(polarization / dos - 1) < 1e-3

# ---- test: slow dynamic polarization 1 + i nu/sqrt(1-nu^2) ----
angle = 2 * np.pi * (np.arange(20000) + 0.5) / 20000
for nu in (0.1, 0.4):
    direct = np.mean(np.cos(angle) / (np.cos(angle) - nu - 0.003j))
    assert abs(direct - (1 + 1j * nu / np.sqrt(1 - nu**2))) < 0.01

# ---- test: layer form factors by quadrature ----
z, wz = np.linspace(0, 30 / b, 1501, retstep=True)
profile = b**3 * z**2 * np.exp(-b * z) / 2
for q in (0.2 * b, 0.8 * b):
    overlap = abs(np.sum(profile * np.exp(1j * q * z)) * wz)**2
    assert abs(overlap / layer_overlap_sq(q) - 1) < 1e-3
    kernel = np.exp(-q * abs(z[:, None] - z[None, :]))
    direct = profile @ kernel @ profile * wz**2
    assert abs(direct / layer_coulomb(q) - 1) < 1e-3


# ---- test: golden-rule drag on a drifting Fermi disk ----
def golden_rule_rate(T, s, coupling_sq):
    """Emission minus absorption, full kinematics, finite small drift."""
    kT = kB * T
    drift = 0.02 * kT / (hbar * kF)
    x, wx = gauss(32, 0, 40)
    th, wth = gauss(20, 0, np.pi / 2)
    az = 2 * np.pi * (np.arange(4) + 0.3) / 4
    t, dt = np.linspace(-70, 30, 301, retstep=True)
    x, wx = x[:, None, None, None], wx[:, None, None, None]
    th, wth = th[None, :, None, None], wth[None, :, None, None]
    az, t = az[None, None, :, None], t[None, None, None, :]
    Q = x * kT / (hbar * s)
    q, qz, omega = Q * np.sin(th), Q * np.cos(th), s * Q
    k_par = mass * omega / (hbar * q) - q / 2
    k_perp_sq = 2 * mass * (EF + kT * t) / hbar**2 - k_par**2
    allowed = k_perp_sq > 0
    k_perp = np.sqrt(np.where(allowed, k_perp_sq, 1.0))
    N = 1 / np.expm1(x)
    net = 0.0
    for sign in (1, -1):
        shift = k_par * np.cos(az) + sign * k_perp * np.sin(az)
        low = t - hbar * drift * shift / kT
        high = t + x - hbar * drift * (shift + q * np.cos(az)) / kT
        f_low, f_high = expit(-low), expit(-high)
        net = net + (f_high * expit(low) * (N + 1) - f_low * expit(high) * N)
    states = np.where(allowed, mass * kT * dt / (hbar**2 * k_perp), 0.0)
    states = states * 2 / (4 * np.pi**2) * mass / (hbar**2 * q)
    strength = (2 * np.pi / hbar) * hbar / (2 * rho_m * omega)
    strength = strength * coupling_sq(Q, np.sin(th), np.cos(th))
    strength = strength * layer_overlap_sq(qz) * inverse_eps_sq(q)
    volume = 2 * Q**2 * np.sin(th) * wth * wx * kT / (hbar * s)
    volume = volume * (2 * np.pi / 4) / (2 * np.pi)**3
    force = np.sum(volume * hbar * q * np.cos(az) * strength * states * net)
    return force / (density * mass * drift)


T_check = 2.0
golden_ratio_DP = (golden_rule_rate(T_check, s_LA, dp_sq)
                   / phonon_rate(T_check, s_LA, dp_sq))
golden_ratio_PZ = (golden_rule_rate(T_check, s_TA, pz_TA_sq)
                   / phonon_rate(T_check, s_TA, pz_TA_sq))
# tolerance: neglected terms of order (s/vF)^2, kT/EF and quadrature error
assert abs(golden_ratio_DP - 1) < 0.01
assert abs(golden_ratio_PZ - 1) < 0.01


# ---- test: rigid shift against the linearized Boltzmann equation ----
def boltzmann_excess(power, eta):
    """Exact over rigid-shift conductivity, minus 1; eta = kT/(hbar s kF).
    power = 4 for screened DP, 2 for screened PZ with constant h."""
    x, dx = np.linspace(-22, 22, 353, retstep=True)
    y = abs(x[:, None] - x[None, :])
    np.fill_diagonal(y, 1.0)
    lower = np.minimum(x[:, None], x[None, :])
    upper = np.maximum(x[:, None], x[None, :])
    R = expit(-lower) * expit(upper) / np.expm1(y) * dx**2
    np.fill_diagonal(R, 0.0)
    exchange = R * y**power * np.pi / 2
    loss = R * y**(power + 2) * eta**2 * 3 * np.pi / 16
    P = np.diag(exchange.sum(axis=1)) - exchange + loss
    drive = expit(x) * expit(-x) * dx
    scale = 1 / np.sqrt(np.diag(P))
    solution = scale * np.linalg.solve(P * np.outer(scale, scale), scale * drive)
    p = power + 3
    expected = 2 * eta**2 * 3 * np.pi / 16 * factorial(p) * zeta(p)
    assert abs(loss.sum() / expected - 1) < 5e-3
    return (drive @ solution) * loss.sum() / drive.sum()**2 - 1


for power in (4, 2):
    small, large = boltzmann_excess(power, 0.01), boltzmann_excess(power, 0.02)
    assert 0 < small < large < 0.02
    assert 3.4 < large / small < 4.6
eta_LA_1K = kB / (hbar * s_LA * kF)
eta_TA_1K = kB / (hbar * s_TA * kF)
excess_DP = boltzmann_excess(4, eta_LA_1K)
excess_PZ = boltzmann_excess(2, eta_TA_1K)

# ---- test: limiting laws and the four exponents ----
T_low = 0.01
assert abs(rate_DP(T_low) / law_DP(T_low) - 1) < 0.01
assert abs(rate_PZ(T_low) / law_PZ(T_low) - 1) < 0.01
exponents = [local_exponent(rate_PZ, T_low), local_exponent(rate_DP, T_low),
             local_exponent(rate_PZ, T_low, False),
             local_exponent(rate_DP, T_low, False)]
for found, wanted in zip(exponents, (5, 7, 3, 5)):
    assert abs(found - wanted) < 0.02


# ---- sizes of neglected effects ----
def dynamic_factor(s):
    """Screening and phase space at finite frequency, relative to static."""
    r = s / vF
    top = quad(lambda t: np.sin(t)**4 * np.sqrt(1 - (r / np.sin(t))**2),
               np.arcsin(r), np.pi / 2, limit=200)[0]
    return top / (3 * np.pi / 16)


def lo_rate(T):
    """Absorption of a polar optical phonon by a slow bulk electron."""
    q0 = np.sqrt(2 * mass * lo_energy) / hbar
    contrast = (1 / kappa_fast - 1 / kappa_static) / const.epsilon_0
    N = 1 / np.expm1(lo_energy / (kB * T))
    return (e**2 * lo_energy / hbar * contrast * N * mass
            / (2 * np.pi * hbar**2 * q0))


def acoustic(T):
    return rate_DP(T) + rate_PZ(T)


def mobility_cm(rate):
    return 1e4 * e / (mass * rate)


def sheet_ohm(rate):
    return mass * rate / (density * e**2)


T_lo = brentq(lambda T: np.log(lo_rate(T) / acoustic(T)), 20, 400)
free_path = hbar * kF * residual_mobility / e
field = e * density / (2 * eps_s)
airy = -ai_zeros(2)[0]
gap = (airy[1] - airy[0]) * (hbar**2 * (e * field)**2 / (2 * mass))**(1 / 3)
sigma_res = density * e * residual_mobility
quantum_share = e**2 / (2 * np.pi**2 * hbar) / sigma_res

print(f"density {density/1e4:.1e} cm^-2, mass {mass/const.m_e:.2f} m_e")
print(f"dielectric constants {kappa_static:.1f} static, {kappa_fast:.1f} fast")
print(f"mass density {rho_m/1e3:.1f} g/cm3, centroid {centroid*1e9:.1f} nm")
print(f"sound speeds LA {s_LA/1e3:.1f}, TA {s_TA/1e3:.1f} km/s")
print(f"deformation potential {deformation/e:.1f} eV")
print(f"e15, e31, e33 = {e15}, {e31}, {e33} C/m2")
print(f"kF {kF/1e9:.3f} 1/nm, q_tf {q_tf/1e9:.3f} 1/nm, b {b/1e9:.3f} 1/nm")
print(f"vF {vF/1e3:.0f} km/s, Fermi energy {EF/e*1e3:.1f} meV")
print(f"2 hbar s kF/kB: LA {2/eta_LA_1K:.1f} K, TA {2/eta_TA_1K:.1f} K")
print(f"kB T/(hbar s) at 1 K: LA {eta_LA_1K*kF/1e9:.4f},"
      f" TA {eta_TA_1K*kF/1e9:.4f} 1/nm")
print(f"J_LA {J_LA:.4f}, J_TA {J_TA:.4f} (C/m2)^2")
print(f"limiting law at 1 K, PZ: rate {law_PZ(1):.3e} 1/s,"
      f" {sheet_ohm(law_PZ(1)):.3e} ohm/sq")
print(f"limiting law at 1 K, DP: rate {law_DP(1):.3e} 1/s,"
      f" {sheet_ohm(law_DP(1)):.3e} ohm/sq")
print(f"exponents at {T_low} K, screened: PZ {exponents[0]:.3f},"
      f" DP {exponents[1]:.3f}")
print(f"exponents at {T_low} K, unscreened: PZ {exponents[2]:.3f},"
      f" DP {exponents[3]:.3f}")
print("T (K) | exponent PZ, DP | full rate/limiting law PZ, DP")
temperatures = (0.1, 1, 3, 10, 30, 100)
for T in temperatures:
    print(f"{T:5.1f} | {local_exponent(rate_PZ, T):.2f},"
          f" {local_exponent(rate_DP, T):.2f} |"
          f" {rate_PZ(T)/law_PZ(T):.3g}, {rate_DP(T)/law_DP(T):.3g}")
print("T (K) | DP/PZ rate | acoustic mobility (cm2/Vs) | rho_ac/rho_res")
for T in temperatures:
    mu = mobility_cm(acoustic(T))
    print(f"{T:5.1f} | {rate_DP(T)/rate_PZ(T):.3g} | {mu:.3e} |"
          f" {residual_mobility*1e4/mu:.2e}")
print(f"golden rule/reduced rate at {T_check} K: DP LA {golden_ratio_DP:.4f},"
      f" PZ TA {golden_ratio_PZ:.4f}")
print(f"Boltzmann excess at 1 K: DP {excess_DP:.2e},"
      f" PZ with constant h {excess_PZ:.2e}")
print(f"s/vF: LA {s_LA/vF:.4f}, TA {s_TA/vF:.4f}")
print(f"dynamic screening factor, DP LA: {dynamic_factor(s_LA):.5f}")
print(f"kB T/EF at 10 K: {kB*10/EF:.4f}")
print(f"residual mobility (assumed) {residual_mobility*1e4:.0f} cm2/Vs")
print(f"mean free path {free_path*1e9:.0f} nm")
print(f"q times path = 1 for thermal TA phonon at"
      f" {hbar*s_TA/(kB*free_path):.3f} K")
print(f"quantum correction scale/residual conductance {quantum_share:.2e}")
print(f"mean channel field {field/1e8:.2f} MV/cm")
print(f"triangular-well subband gap {gap/e*1e3:.0f} meV")
print(f"optical phonon energy {lo_energy/e*1e3:.0f} meV")
print(f"optical rate scale = acoustic rate at {T_lo:.0f} K")
print(f"mobility scales at 300 K: optical {mobility_cm(lo_rate(300)):.0f},"
      f" acoustic {mobility_cm(acoustic(300)):.0f} cm2/Vs")
print("tests ok")
```

It prints:

```
density 1.0e+13 cm^-2, mass 0.20 m_e
dielectric constants 10.0 static, 5.3 fast
mass density 6.1 g/cm3, centroid 2.4 nm
sound speeds LA 8.0, TA 4.0 km/s
deformation potential 9.0 eV
e15, e31, e33 = -0.3, -0.4, 0.7 C/m2
kF 0.793 1/nm, q_tf 0.756 1/nm, b 1.250 1/nm
vF 459 km/s, Fermi energy 119.7 meV
2 hbar s kF/kB: LA 96.9 K, TA 48.4 K
kB T/(hbar s) at 1 K: LA 0.0164, TA 0.0327 1/nm
J_LA 0.0524, J_TA 0.0696 (C/m2)^2
limiting law at 1 K, PZ: rate 6.439e+04 1/s, 4.570e-06 ohm/sq
limiting law at 1 K, DP: rate 1.169e+02 1/s, 8.299e-09 ohm/sq
exponents at 0.01 K, screened: PZ 5.001, DP 7.000
exponents at 0.01 K, unscreened: PZ 3.000, DP 5.000
T (K) | exponent PZ, DP | full rate/limiting law PZ, DP
  0.1 | 5.00, 7.00 | 1, 1
  1.0 | 4.87, 6.94 | 0.95, 0.987
  3.0 | 4.37, 6.59 | 0.647, 0.796
 10.0 | 2.89, 5.66 | 0.159, 0.316
 30.0 | 1.42, 2.32 | 0.00599, 0.0107
100.0 | 1.05, 1.15 | 5.99e-05, 1.52e-05
T (K) | DP/PZ rate | acoustic mobility (cm2/Vs) | rho_ac/rho_res
  0.1 | 1.81e-05 | 1.360e+16 | 1.47e-12
  1.0 | 0.00189 | 1.436e+11 | 1.39e-07
  3.0 | 0.0201 | 8.513e+08 | 2.35e-05
 10.0 | 0.36 | 6.306e+06 | 3.17e-03
 30.0 | 2.93 | 2.388e+05 | 8.37e-02
100.0 | 4.62 | 4.058e+04 | 4.93e-01
golden rule/reduced rate at 2.0 K: DP LA 1.0002, PZ TA 1.0001
Boltzmann excess at 1 K: DP 6.27e-03, PZ with constant h 9.63e-03
s/vF: LA 0.0174, TA 0.0087
dynamic screening factor, DP LA: 0.99980
kB T/EF at 10 K: 0.0072
residual mobility (assumed) 20000 cm2/Vs
mean free path 1043 nm
q times path = 1 for thermal TA phonon at 0.029 K
quantum correction scale/residual conductance 3.85e-04
mean channel field 0.90 MV/cm
triangular-well subband gap 203 meV
optical phonon energy 90 meV
optical rate scale = acoustic rate at 180 K
mobility scales at 300 K: optical 2078, acoustic 12748 cm2/Vs
tests ok
```
